\section*{Tracer correlation factor for gallium vacancies in GaAs}

\section{Problem}

The gallium sites of GaAs form a face-centred cubic lattice with cubic constant $a$. A vacancy on this sublattice exchanges places with each of its 12 nearest gallium atoms at rate $w$. A small fraction $c$ of the gallium sites is vacant. One gallium atom, the tracer, carries a label but is otherwise identical to the rest. Vacancies neither attract nor repel it, and no jumps onto arsenic sites occur.

(a) Show that the vacancy diffuses with coefficient $D_V=a^2w$.

(b) The tracer's diffusion coefficient is $D^*=f\,c\,D_V$, where $f$ is the ratio of its mean square displacement to that of an uncorrelated walk with equally many jumps. Find $f$ for $c\to0$.

(c) How does $f$ change if the tracer exchanges with a vacancy at a rate $w_2\neq w$?

(d) Evaluate $D^*$ and the tracer's spread for a one-hour anneal at 1173 K, with $a=0.565$ nm, $c=5\times10^{-8}$ and $w=\nu e^{-E/k_BT}$, where $\nu=10$ THz and $E=1.80$ eV.

\section{First estimate by scaling}

Nearest gallium sites are separated by $s=a/\sqrt2$. A walker making jumps of length $s$ at total rate $\Gamma$ has $D\sim\Gamma s^2$, with the factor $1/6$ in three dimensions if the jumps are independent. For the vacancy $\Gamma=12w$, which gives $a^2w$. For the tracer, each neighbouring site is vacant with probability $c$, so $\Gamma=12cw$ and $D^*\sim c\,a^2w$.

The tracer's jumps are not independent. Just after a jump, the vacancy sits on the site the tracer has left, and the vacancy's next jump takes the tracer back with probability $1/12$. Suppose that immediate reversal is the only source of correlation. The mean cosine between a jump and the next is then $-1/12$, and between jumps $n$ apart it is $(-1/12)^n$. Each pair of jumps enters the squared displacement twice, so
\begin{equation}
f\approx1+2\sum_{n=1}^{\infty}\left(-\frac1{12}\right)^n
=1-\frac{2/12}{1+1/12}=\frac{11}{13}=0.846 .
\end{equation}
This leaves out vacancies that wander off and return later.

\section{Exact solution}

\subsection{The vacancy}

All neighbours of the vacancy are gallium atoms with the same exchange rate, so each jump is equally likely in all 12 directions, whatever came before. Jumps are independent with zero mean, and cross terms vanish on averaging. In time $t$ there are on average $12wt$ jumps, hence
\begin{equation}
\langle R_V^2\rangle=12wt\,\frac{a^2}{2}=6a^2wt=6D_Vt,
\qquad D_V=a^2w .
\end{equation}
No correlation factor belongs in $D_V$; it enters when one follows a particular atom.

\subsection{Correlations between tracer jumps}

Let $\mathbf u_i$ be the unit vector along the tracer's $i$th jump. After $m$ jumps,
\begin{equation}
\langle R^2\rangle=s^2\Big[m+2\sum_{i<j}\langle\mathbf u_i\cdot\mathbf u_j\rangle\Big].
\end{equation}
For large $m$, nearly every jump has all its correlated successors within the sequence. Dividing by $ms^2$ gives
\begin{equation}
f=1+2\sum_{n=1}^{\infty}\langle\mathbf u_i\cdot\mathbf u_{i+n}\rangle .
\label{fdef}
\end{equation}
With $m=12cwt$, the relation $\langle R^2\rangle=6D^*t$ yields $D^*=\frac16(12cw)(a^2/2)f=f\,c\,a^2w$.

As $c\to0$, a vacancy either returns to the tracer or escapes for good before another arrives. A new vacancy comes from a direction unrelated to earlier jumps and contributes zero on average.

After a jump along $\mathbf u_i$, the vacancy is at $\mathbf s_0=-s\,\mathbf u_i$ relative to the tracer. Let $P(\boldsymbol\sigma|\mathbf s_0)$ be the probability that its next exchange with the tracer takes place from the neighbouring site $\boldsymbol\sigma$. The tracer then jumps towards $\boldsymbol\sigma$, so the mean next direction is $\sum_\sigma\hat{\boldsymbol\sigma}P(\boldsymbol\sigma|\mathbf s_0)$, with escape counted as zero. Take $\mathbf s_0$ along $[110]$. Reflection $z\to-z$ leaves $\mathbf s_0$ unchanged and removes the $z$ component of this mean; interchange of $x$ and $y$ makes the other two components equal. Therefore
\begin{equation}
\sum_\sigma\hat{\boldsymbol\sigma}P(\boldsymbol\sigma|\mathbf s_0)=S\,\hat{\mathbf s}_0=-S\,\mathbf u_i .
\label{Sdef}
\end{equation}
The last jump fixes the vacancy's position, and earlier history has no further influence. Each additional jump thus multiplies the mean direction by $-S$, and $\langle\mathbf u_i\cdot\mathbf u_{i+n}\rangle=(-S)^n$. Equation (\ref{fdef}) becomes
\begin{equation}
f=1-\frac{2S}{1+S}=\frac{1-S}{1+S}.
\label{fS}
\end{equation}

\subsection{Removing the absorbing site}

To find $S$, let $N(\mathbf r|\mathbf s_0)$ be the mean number of visits of the vacancy to site $\mathbf r$ before it reaches the tracer at the origin, counting the start as a visit. It obeys $N(\mathbf 0|\mathbf s_0)=0$ and, for $\mathbf r\neq\mathbf 0$,
\begin{equation}
N(\mathbf r|\mathbf s_0)=\delta_{\mathbf r,\mathbf s_0}
+\frac1{12}\sum_\sigma N(\mathbf r+\boldsymbol\sigma|\mathbf s_0).
\label{Neq}
\end{equation}
Each visit to $\boldsymbol\sigma$ ends in an exchange with the tracer with probability $1/12$, so $P=N/12$.

Compare this with a free walk, which has no absorbing site. Its mean number of visits $G(\mathbf r)$ to the site displaced by $\mathbf r$ from the start is finite in three dimensions, is even in $\mathbf r$, and satisfies
\begin{equation}
G(\mathbf r)=\delta_{\mathbf r,\mathbf 0}+\frac1{12}\sum_\sigma G(\mathbf r+\boldsymbol\sigma).
\end{equation}
The combination $G(\mathbf r-\mathbf s_0)-G(\mathbf r+\mathbf s_0)$ is odd in $\mathbf r$ and so vanishes at the origin. For $\mathbf r\ne\mathbf0$ it obeys the same equation, with the same sources, as $N(\mathbf r|\mathbf s_0)-N(\mathbf r|-\mathbf s_0)$. Both vanish at infinity. Their difference equals the mean of its 12 neighbouring values everywhere except at the origin, so it can have no positive maximum or negative minimum there; being zero at the origin and at infinity, it is zero. Hence
\begin{equation}
N(\mathbf r|\mathbf s_0)-N(\mathbf r|-\mathbf s_0)
=G(\mathbf r-\mathbf s_0)-G(\mathbf r+\mathbf s_0).
\label{odd}
\end{equation}

Projecting (\ref{Sdef}) on $\hat{\mathbf s}_0$ gives $S=\frac1{12}\sum_\sigma\hat{\boldsymbol\sigma}\cdot\hat{\mathbf s}_0N(\boldsymbol\sigma|\mathbf s_0)$. Now take half the sum of this expression and the one with $\boldsymbol\sigma\to-\boldsymbol\sigma$. Inversion symmetry gives $N(-\boldsymbol\sigma|\mathbf s_0)=N(\boldsymbol\sigma|-\mathbf s_0)$, so with (\ref{odd})
\begin{align}
S&=\frac1{24}\sum_\sigma\hat{\boldsymbol\sigma}\cdot\hat{\mathbf s}_0
\left[G(\boldsymbol\sigma-\mathbf s_0)-G(\boldsymbol\sigma+\mathbf s_0)\right]\nonumber\\
&=\frac1{12}\sum_\sigma\hat{\boldsymbol\sigma}\cdot\hat{\mathbf s}_0\,
G(\boldsymbol\sigma-\mathbf s_0).
\label{SG}
\end{align}
In the last step, $\boldsymbol\sigma\to-\boldsymbol\sigma$ in the second term reverses its sign and, since $G$ is even, makes it equal to the first.

\subsection{The integral}

A Fourier transform of the equation for $G$ gives
\begin{equation}
G(\mathbf r)=\left\langle\frac{e^{i\mathbf k\cdot\mathbf r}}{1-\lambda}\right\rangle,
\qquad \lambda=\frac1{12}\sum_\sigma e^{i\mathbf k\cdot\boldsymbol\sigma},
\end{equation}
where the brackets denote an average over wave vectors. Write $(\alpha,\beta,\gamma)=\mathbf k\,a/2$. The neighbours are $\frac a2(\pm1,\pm1,0)$ and permutations. The four in the $xy$ plane contribute $4\cos\alpha\cos\beta$ to the sum, so
\begin{equation}
\lambda=\tfrac13(\cos\alpha\cos\beta+\cos\beta\cos\gamma+\cos\gamma\cos\alpha).
\end{equation}
The average may be taken over a cube of side $2\pi$ in $(\alpha,\beta,\gamma)$, which covers each distinct wave vector twice.

All 12 choices of $\mathbf s_0$ give the same $S$. Averaging (\ref{SG}) over them produces
\begin{equation}
S=\frac1{144}\left\langle\frac{|\mathbf F|^2}{1-\lambda}\right\rangle,
\qquad \mathbf F=\sum_\sigma\hat{\boldsymbol\sigma}e^{i\mathbf k\cdot\boldsymbol\sigma}.
\end{equation}
In $F_x$, the eight neighbours with $\hat\sigma_x=\pm1/\sqrt2$ contribute:
\begin{equation}
F_x=\frac1{\sqrt2}\left(e^{i\alpha}-e^{-i\alpha}\right)(2\cos\beta+2\cos\gamma)
=2\sqrt2\,i\sin\alpha(\cos\beta+\cos\gamma).
\end{equation}
Thus $|F_x|^2=8\sin^2\alpha(\cos\beta+\cos\gamma)^2$. The three components give equal averages, and $3\times8/144=1/6$, so
\begin{equation}
S=\frac16\left\langle
\frac{\sin^2\alpha\,(\cos\beta+\cos\gamma)^2}{1-\lambda}\right\rangle .
\label{final}
\end{equation}
For small $q^2=\alpha^2+\beta^2+\gamma^2$, one has $|\mathbf F|^2\to32q^2$ and $1-\lambda\to q^2/3$. Their ratio tends to 96. Each component's share of it is bounded too, so the integral converges.

The integrand is even in each variable, so the range $0$ to $\pi$ suffices. Midpoint sums with 60 and with 120 points per axis on that range both give $S=0.12268007$. Equation (\ref{fS}) then yields
\begin{equation}
f=\frac{1-0.12268}{1+0.12268}=0.7815 .
\end{equation}

Two tests avoid the integral. In the first, the return probabilities were computed for a finite ball of radius $14\,(a/2)$ centred on the tracer, with a vacancy that leaves the ball counted as lost. Summing the jump correlations gave $f=0.7816$. In the second, every atom displaced by a wandering vacancy was followed through 300 runs of 20\,000 vacancy jumps. The ratio of the summed squared atomic displacements to $s^2$ times the number of jumps was $0.7811\pm0.0003$ (one standard error).

\subsection{A tracer with a different exchange rate}

Let the tracer exchange at rate $w_2$, with all other rates unchanged. Let $\tau_2(\boldsymbol\sigma|\mathbf s_0)$ be the mean time the vacancy spends at $\boldsymbol\sigma$ before its next exchange with the tracer, and $\tau$ the same quantity for $w_2=w$. The extra loss rate $w_2-w$ acts on the 12 sites next to the tracer. Every vacancy removed there, at a site $\boldsymbol\rho$, takes away the time it would still have spent at $\boldsymbol\sigma$:
\begin{equation}
\tau_2(\boldsymbol\sigma|\mathbf s_0)=\tau(\boldsymbol\sigma|\mathbf s_0)
-(w_2-w)\sum_\rho\tau(\boldsymbol\sigma|\boldsymbol\rho)\,\tau_2(\boldsymbol\rho|\mathbf s_0).
\end{equation}
For $w_2<w$ the same equation holds with a negative loss. By the symmetry used in (\ref{Sdef}), $\sum_\sigma\hat{\boldsymbol\sigma}\tau(\boldsymbol\sigma|\boldsymbol\rho)=A\hat{\boldsymbol\rho}$, and likewise for $\tau_2$ with a constant $A_2$. Multiplying by $\hat{\boldsymbol\sigma}$ and summing gives
\begin{equation}
A_2=A-(w_2-w)AA_2,\qquad \frac1{A_2}=\frac1A+w_2-w .
\end{equation}
An exchange from $\boldsymbol\sigma$ has probability $w_2\tau_2$, so $S_2=w_2A_2$, and for the identical tracer $A=S/w$. Therefore
\begin{align}
f(w_2)&=\frac{1-w_2A_2}{1+w_2A_2}=\frac{1/A_2-w_2}{1/A_2+w_2}
=\frac{w/S-w}{w/S-w+2w_2}\nonumber\\
&=\frac{u}{u+w_2},\qquad
u=\frac{w(1-S)}{2S}=\frac{wf}{1-f}=3.576\,w ,
\end{align}
where $f$ without an argument refers to $w_2=w$. For $w_2=2w$ this gives $0.6413$; the finite ball gives $0.6415$.

Without binding, a vacancy still occupies each site next to the tracer with probability $c$, so
\begin{equation}
D^*=c\,a^2\frac{w_2u}{u+w_2},\qquad
\frac{d\ln D^*}{d\ln w_2}=1-\frac{w_2}{u+w_2}=f(w_2).
\end{equation}
A slow tracer, $w_2\ll w$, has $f\to1$, because the vacancy almost always escapes for good before it can exchange with the tracer again. The rare repeat exchanges still favour reversal, but they are too few to matter. A fast one rattles back and forth with the same vacancy: $f\to0$, while $D^*$ saturates at $c\,a^2u$. For nearly equal rates, a small fractional change in $w_2$ changes $D^*$ by $f$ times as much. This is how isotope measurements can give access to $f$, provided the dependence of the jump rate on mass is known.

\subsection{The anneal}

At 1173 K, $k_BT=0.10108$ eV and
\begin{align}
w&=10^{13}\,\mathrm{s^{-1}}\;e^{-1.80/0.10108}=1.85\times10^5\ \mathrm{s^{-1}},\\
D_V&=(0.565\times10^{-7}\,\mathrm{cm})^2\,w=5.89\times10^{-10}\ \mathrm{cm^2/s},\\
D^*&=0.7815\times(5\times10^{-8})\,D_V=2.30\times10^{-17}\ \mathrm{cm^2/s}.
\end{align}
In 3600 s a gallium atom makes on average $12cwt=399$ exchanges. Its root mean square displacement along one axis is $\sqrt{2D^*t}=4.1$ nm, about ten jump lengths.

These inputs are illustrative. Measured gallium self-diffusion in undoped GaAs near this temperature is roughly of order $10^{-17}$ cm$^2$/s, so the product $cw$ lies in a realistic range; this does not confirm $c$ and $w$ separately. The vacancy fraction $c$, taken as fixed here, depends on doping. In equilibrium at fixed temperature and arsenic pressure, and for non-degenerate electrons, the population of a triply negative vacancy varies as $(n/n_i)^3$, with $n$ the electron density and $n_i$ its intrinsic value. If nearly all the vacancies are in this charge state and $w$ does not change, doping from $n=n_i$ to $n=2n_i$ raises $c$, and with it $D^*$, by a factor of 8. An error of 0.1 eV in the barrier changes $w$ by a factor of 2.7 at fixed $\nu$.

An assumed linear expansion coefficient of $6\times10^{-6}$ K$^{-1}$ raises $a^2$ by 1\% between 300 K and the anneal temperature. If the jump rate varies as the inverse square root of the jumping atom's mass, $^{69}$Ga in a $^{71}$Ga host jumps 1.44\% faster and diffuses 1.12\% faster than the host atoms. This mass law assumes that the jumping atom alone carries the motion through the barrier; where neighbouring atoms share it, both figures are smaller. The mean number of vacancies next to a given atom is $12c=6\times10^{-7}$, which supports the limit $c\to0$. If each of the four neighbouring arsenic atoms could enter the vacancy over a barrier 0.5 eV higher, with the same prefactor, such jumps would make up 0.24\% of all jumps. The 0.5 eV is an assumed value; nothing here shows that the real barrier for this jump is the higher one. What follows such a jump lies outside the model, so this share is not an error estimate for $D^*$. Transport by gallium interstitials would add a contribution that this $f$ does not describe.

\section{Comparison}

The scaling argument gives the correct $D_V$ and the correct dependence of $D^*$ on $c$, $a$ and $w$. Its $f=0.846$ is 8\% above the exact value for this model. Expanding $1/(1-\lambda)$ in powers of $\lambda$ shows what is missing. The zeroth term keeps $G(\mathbf0)=1$ alone in (\ref{SG}) and gives $S=1/12=0.0833$, the immediate reversal. The next term adds a single vacancy jump between neighbours of the tracer. Four neighbours of the tracer also adjoin $\mathbf s_0$, each at $60^\circ$ to it, so this term is
\begin{equation}
\frac1{12}\times4\times\frac12\times\frac1{12}=\frac1{72}=0.0139 .
\end{equation}
The remaining 0.0255 of $S=0.1227$ comes from longer excursions. Detours of all lengths therefore supply about a third of $S$.

The finite-ball probabilities sort the same sum by direction. Let $P_\mu$ be the probability of exchange from one site whose direction has cosine $\mu$ with $\hat{\mathbf s}_0$. There is one site each for $\mu=\pm1$ and there are four each for $\mu=\pm\frac12$, so
\begin{align}
S&=(P_1-P_{-1})+4\cdot\tfrac12\,(P_{1/2}-P_{-1/2})\nonumber\\
&=0.0978+2\times0.0124=0.1226 .
\end{align}
The axial term exceeds $1/12$: a vacancy that wanders still returns to its starting side more often than to the opposite one. Such returns also tend to undo the last jump, which is why the estimate lies above the exact $f$.

For the anneal, omitting $f$ altogether would give $D^*=2.95\times10^{-17}$ cm$^2$/s, 28\% too high within the model. That is less than the effect of a 0.1 eV error in the barrier. It matters when $w$ is known independently, or when a measured $D^*$ is used to infer $c\,D_V$. The numerical output below lists the values used here.

\section*{Computed results}
\begin{verbatim}
D_V from master equation / (a^2 w): 1.0000000
S from integral, 60 points per axis: 0.12268007
S from integral, 120 points per axis: 0.12268007
correlation factor f: 0.781451
f with immediate reversal only: 0.8462
finite crystal radius: 14 (units a/2)
finite crystal S: 0.12257
finite crystal f, full correlation sum: 0.78162
finite crystal P(cos=1)-P(cos=-1): 0.09776
finite crystal P(cos=1/2)-P(cos=-1/2), per site: 0.01241
simulation: 300 runs of 20000 vacancy jumps
simulated f: 0.78114, standard error 0.00028
u/w = f/(1-f): 3.5756
f for tracer rate 2w, formula: 0.64130
f for tracer rate 2w, finite crystal: 0.64152
lattice constant a: 0.565 nm
jump length: 0.3995 nm
temperature: 1173 K; kT: 0.10108 eV
migration barrier: 1.80 eV
attempt frequency: 10.0 THz
rate w to each neighbour: 1.8464e+05 1/s
vacancy diffusion coefficient: 5.8942e-10 cm2/s
vacancy fraction of Ga sites: 5.0e-08
vacancy concentration: 1.109e+15 cm^-3
tracer diffusion coefficient: 2.3030e-17 cm2/s
same without correlation: 2.9471e-17 cm2/s
anneal time: 3600 s
mean exchanges per Ga atom in anneal: 398.8
tracer spread sqrt(2 D* t), one axis: 4.072 nm
assumed n/n_i: 2.0; vacancy charge: -3
vacancy population factor at that n/n_i: 8.0
factor in w for 0.1 eV barrier error: 2.689
assumed linear expansion coefficient: 6.0e-06 1/K
change of a^2 from 300 K to 1173 K: 1.05 %
jump rate excess of Ga-69 over Ga-71: 1.439 %
resulting excess in D*: 1.121 %
mean number of vacancies next to an atom, 12c: 6.0e-07
assumed extra barrier for As jump: 0.5 eV
share of As jumps into the vacancy: 0.236 %
\end{verbatim}
